# PAW forces with compensation charges, with a numerical check on H$_3^+$: a program that tests the result

```python
# PAW forces with compensation charges (Hartree units), tested in a plane-wave PAW code for H3+.
# E = Esmooth[psi, Q(D), R] + sum_a dE(D^a); D_ij = sum_n f_n P_in P_jn, P = <p|psi>,
# Q_L = sum Delta_Lij D_ij + nuclear/core part, S = 1 + |p> dS <p|, W_L = int vH g_L.
# Result under test (d = d/dR_a at fixed psi, De = D weighted with f_n eps_n):
# F_a = -int veff d(nc) - sum Q_L int vH d(g_L) - int n d(vbar)
#       - sum (ddE/dD_ij) dD_ij - sum Delta_Lij W_L dD_ij + sum dS_ij dDe_ij
# nc: smooth core density, g_L: compensation shapes, vbar: zero potential.
import numpy as np
from numpy.polynomial import Polynomial as Poly
from numpy.polynomial.legendre import leggauss
from scipy.fft import rfftn, irfftn
from scipy.special import spherical_jn
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq
from scipy import constants
from pyscf import gto, dft, scf as pyscf_scf
from pyscf.dft import libxc

XC = 'lda,vwn'
def xc(n):
    n = np.maximum(n, 0.0)
    e, v = libxc.eval_xc(XC, n, spin=0, deriv=1)[:2]
    return n*e, np.asarray(v[0]).ravel()

# ---------- hydrogen dataset, all radial functions are polynomials on [0, rc]
Z, rc, vbar0 = 1.0, 1.0, 1.5
pi4 = 4*np.pi; Y00 = pi4**-0.5
r = Poly([0, 1.0])
shape = lambda k: Poly([1, 0, -1/rc**2])**k
integ = lambda p: p.integ()(rc)
def down(p, k):
    assert np.all(abs(p.coef[:k]) < 1e-12)
    return Poly(p.coef[k:])
def pot(a, l):
    F = (a*r if l == 0 else down(a, l-1)).integ()
    return pi4/(2*l+1)*(down((a*r**(l+2)).integ(), l+1) + r**l*(F(rc)-F))
def ae_wave(l, e, n=24):
    a = [1.0]
    for k in range(n):
        a.append(-(2*Z*a[k] + (2*e*a[k-1] if k else 0))/((k+1)*(k+2*l+2)))
    return Poly(a)
def pseudize(w):
    A = np.array([[(r**(2*k)).deriv(m)(rc) for k in range(5)] for m in range(5)])
    c = np.linalg.solve(A, [w.deriv(m)(rc) for m in range(5)])
    co = np.zeros(9); co[::2] = c
    return Poly(co)
ls, eref = [0, 0, 1], [-0.5, 0.5, -0.5]
g = [r**l*shape(3)/integ(r**(2*l+2)*shape(3)) for l in range(3)]
vbar = vbar0*shape(3)
vloc = vbar - Z*pot(g[0], 0)/pi4
w = [ae_wave(l, e) for l, e in zip(ls, eref)]
wt = [pseudize(x) for x in w]
ph = [r**l*x for l, x in zip(ls, w)]
pt = [r**l*x for l, x in zip(ls, wt)]
chi = [r**l*((e-vloc)*x + 0.5*(x.deriv(2) + 2*(l+1)*down(x.deriv(), 1))) for l, e, x in zip(ls, eref, wt)]
assert abs(w[0](rc)-np.exp(-rc)) < 1e-13 and max(abs(c(rc)) for c in chi) < 1e-8
same_l = np.equal.outer(ls, ls)
rmat = lambda fn: np.array([[fn(a, b) if same_l[a, b] else 0.0 for b in range(3)] for a in range(3)])
Binv = np.linalg.inv(rmat(lambda a, b: integ(pt[a]*chi[b]*r**2)))
pr = [Binv[0, i]*chi[0] + Binv[1, i]*chi[1] + Binv[2, i]*chi[2] for i in range(3)]
tk = lambda f, a, b: -0.5*integ(f[a]*(r**2*f[b].deriv(2) + 2*r*f[b].deriv() - ls[b]*(ls[b]+1)*f[b]))
dTr = rmat(lambda a, b: tk(ph, a, b) - tk(pt, a, b))
assert abs(dTr-dTr.T).max() < 1e-10
dSr = rmat(lambda a, b: integ((ph[a]*ph[b]-pt[a]*pt[b])*r**2))
Smin = np.linalg.eigvals(np.eye(3) + dSr@rmat(lambda a, b: integ(pr[a]*pr[b]*r**2))).real.min()
assert Smin > 0.1
ai = np.array([0, 1, 2, 2, 2]); Li = np.array([0, 0, 1, 2, 3]); lL = [0, 1, 1, 1, 2, 2, 2, 2, 2]
sameL = np.equal.outer(Li, Li)
expand = lambda m: m[np.ix_(ai, ai)]*sameL
dS = expand(dSr)
def ylm(u):
    x, y, z = u; c1, c2 = (3/pi4)**.5, (15/pi4)**.5
    return np.array([Y00+0*x, c1*x, c1*y, c1*z, c2*x*y, c2*y*z, c2*x*z,
                     (5/pi4)**.5/2*(3*z*z-1), c2/2*(x*x-y*y)])
ct, wc = leggauss(8); az = 2*np.pi*(np.arange(16)+.5)/16; st = np.sqrt(1-ct**2)
ua = np.array([np.outer(st, np.cos(az)).ravel(), np.outer(st, np.sin(az)).ravel(), np.repeat(ct, 16)])
wa = np.repeat(wc, 16)*2*np.pi/16; Ya = ylm(ua)
Gij = np.einsum('Lp,ip,jp,p->Lij', Ya, Ya[Li], Ya[Li], wa)
ok = lambda l, a, b: l <= ls[a]+ls[b] and (l+ls[a]+ls[b]) % 2 == 0
Dr = np.zeros((3, 3, 3)); R4 = np.zeros((3,)*5); nps = {}
for l in range(3):
    prs = [(a, b) for a in range(3) for b in range(3) if ok(l, a, b)]
    for a, b in prs:
        Dr[l, a, b] = integ((ph[a]*ph[b]-pt[a]*pt[b])*r**(l+2))
        nps[l, a, b] = pt[a]*pt[b] + Dr[l, a, b]*g[l]
    for a, b in prs:
        va, vp = pot(ph[a]*ph[b], l)*r**2, pot(nps[l, a, b], l)*r**2
        for c, d in prs:
            R4[l, a, b, c, d] = integ(va*ph[c]*ph[d]) - integ(vp*nps[l, c, d])
Delta = np.array([Gij[L]*Dr[lL[L]][np.ix_(ai, ai)] for L in range(9)])
M = sum(Gij[L][:, :, None, None]*Gij[L][None, None]*R4[lL[L]][np.ix_(ai, ai, ai, ai)] for L in range(9))
xr, wr = leggauss(30); xr = rc*(xr+1)/2; wr = wr*rc/2
wq = np.outer(wr*xr**2, wa).ravel()
Bae = np.array([np.outer(ph[a](xr), Ya[L]).ravel() for a, L in zip(ai, Li)])
Bps = np.array([np.outer(pt[a](xr), Ya[L]).ravel() for a, L in zip(ai, Li)])
class Core:
    def __init__(s, Nc):
        s.A = Nc/(pi4*integ(shape(6)*r**2)); nc = s.A*shape(6)
        s.Q0 = -Y00*(Z+Nc); c0 = pi4**.5*s.A*shape(6) + s.Q0*g[0]; vc = pot(c0, 0)*r**2
        s.K = expand(0.5*(dTr+dTr.T) + rmat(lambda a, b: -Z*integ(ph[a]*ph[b]*r)
                     - integ(vbar*pt[a]*pt[b]*r**2) - Y00*integ(vc*nps[0, a, b])))
        s.const = -0.5*integ(vc*c0) - pi4*s.A*integ(vbar*shape(6)*r**2)
        s.q = np.repeat(nc(xr), len(wa))
def onecenter(D, core):
    MD = np.einsum('ijkl,kl->ij', M, D); n = len(wq)
    e, v = xc(np.concatenate([((D@Bae)*Bae).sum(0), ((D@Bps)*Bps).sum(0)+core.q]))
    E = (core.K*D).sum() + 0.5*(MD*D).sum() + core.const + wq@(e[:n]-e[n:])
    return E, core.K + MD + (Bae*(wq*v[:n]))@Bae.T - (Bps*(wq*v[n:]))@Bps.T
def moments(D, core):
    Q = np.einsum('Lij,aij->aL', Delta, D); Q[:, 0] += core.Q0
    return Q

# ---------- plane waves (real orbitals, half sphere stored as real vectors)
Lb, N, ecut = 11.0, 40, 16.0
Om = Lb**3; dV = Om/N**3; Rcut = Lb/2
k1 = 2*np.pi/Lb*np.fft.fftfreq(N, 1/N); k3 = 2*np.pi/Lb*np.arange(N//2+1)
Gf = np.array(np.meshgrid(k1, k1, k3, indexing='ij')); G2 = (Gf**2).sum(0)
wf = np.where(Gf[2] == 0, 1.0, 2.0); mw = G2 <= 2*ecut; md = G2 <= 8*ecut
Gw, Gd, sw, wd = Gf[:, mw], Gf[:, md], np.sqrt(wf[mw]), wf[md]
aw, ad = np.sqrt(G2[mw]), np.sqrt(G2[md])
kin = np.repeat(aw**2/2, 2)
kern = np.where(ad > 0, pi4*(1-np.cos(ad*Rcut))/np.maximum(ad, 1e-9)**2, 2*np.pi*Rcut**2)
xs, ws = leggauss(60); xs = rc*(xs+1)/2; ws = ws*rc/2; qt = np.linspace(0, 11.5, 400)
rft = lambda f, l: CubicSpline(qt, spherical_jn(l, np.outer(qt, xs))@(ws*xs**2*f(xs)))
Yw, Yd = ylm(Gw/np.maximum(aw, 1e-9)), ylm(Gd/np.maximum(ad, 1e-9))
p0 = np.array([pi4/Om**.5*(-1j)**ls[a]*Yw[L]*rft(pr[a], ls[a])(aw)*sw for a, L in zip(ai, Li)])
gq = [rft(g[l], l)(ad) for l in range(3)]
g0 = np.array([pi4*(-1j)**lL[L]*Yd[L]*gq[lL[L]] for L in range(9)])
vb0 = pi4*rft(vbar, 0)(ad)
asreal = lambda c: np.ascontiguousarray(c).view(float)
dot = lambda a, b: (wd*(a.conj()*b).real).sum(-1)/Om
def to_real(X):
    C = np.zeros((len(X),)+G2.shape, complex)
    C[:, mw] = np.ascontiguousarray(X).view(complex)/sw
    return irfftn(C, s=(N, N, N), axes=(1, 2, 3))*(N**3/Om**.5)
from_real = lambda F: asreal(rfftn(F, axes=(1, 2, 3))[:, mw]*(sw*Om**.5/N**3))
for L in (0, 1):  # real-space and reciprocal-space Coulomb self-energies of g_L
    assert abs(dot(g0[L], kern*g0[L])/integ(pot(g[L], L)*g[L]*r**2)-1) < 2e-3
class Geo:
    def __init__(s, R, core):
        s.R, s.core = R, core
        s.pc = p0[None]*np.exp(-1j*R@Gw)[:, None]; s.p = asreal(s.pc).reshape(15, -1)
        s.ph = np.exp(-1j*R@Gd); s.vb = vb0*s.ph.sum(0)
        s.nc = sum(core.A*s.t(a)[0]**6 for a in range(3))
    def t(s, a):
        d = np.arange(N)*Lb/N - s.R[a][:, None]; d -= Lb*np.round(d/Lb)
        d = [d[0][:, None, None], d[1][None, :, None], d[2][None, None, :]]
        return np.maximum(1-(d[0]**2+d[1]**2+d[2]**2)/rc**2, 0), d
    def S(s, X): return X + ((X@s.p.T)@block_diag(dS, dS, dS))@s.p
def density(X, f, geo):
    P = (geo.p@X.T).reshape(3, 5, -1)
    return np.einsum('n,nxyz->xyz', f, to_real(X)**2), np.einsum('ain,n,ajn->aij', P, f, P)
def smooth(nv, Q, geo):
    n = nv + geo.nc; nG = rfftn(n)[md]*dV
    rho = nG + (geo.ph*(Q@g0)).sum(0); vH = kern*rho
    e, v = xc(n.ravel())
    C = np.zeros(G2.shape, complex); C[md] = vH + geo.vb
    veff = irfftn(C, s=(N, N, N))*(N**3/Om) + v.reshape(n.shape)
    W = np.array([dot(g0*geo.ph[a], vH) for a in range(3)])
    return 0.5*dot(rho, vH) + dV*e.sum() + dot(nG, geo.vb), veff, W, vH, nG
def total(X, f, geo, Q=None):
    nv, D = density(X, f, geo)
    Es = smooth(nv, moments(D, geo.core) if Q is None else Q, geo)[0]
    return np.array([f@((X**2)@kin) + Es, sum(onecenter(d, geo.core)[0] for d in D)])
def hamiltonian(nv, D, geo):
    _, veff, W, _, _ = smooth(nv, moments(D, geo.core), geo)
    dH = block_diag(*[onecenter(D[a], geo.core)[1] + np.einsum('L,Lij->ij', W[a], Delta) for a in range(3)])
    return lambda X: kin*X + from_real(veff*to_real(X)) + ((X@geo.p.T)@dH)@geo.p
def lowdin(X, geo):
    e, U = eigh(X@geo.S(X).T)
    return (U/np.sqrt(e))@U.T@X
def davidson(X, H, S, tol, maxit=8):
    nb = len(X); V = np.linalg.qr(X.T)[0].T; HV, SV = H(V), S(V)
    for it in range(maxit+1):
        h, s = V@HV.T, V@SV.T
        e, c = eigh((h+h.T)/2, (s+s.T)/2); e, c = e[:nb], c[:, :nb]
        Rr = c.T@HV - e[:, None]*(c.T@SV); res = np.sqrt((Rr**2).sum(1)).max()
        if (it > 0 and res < tol) or it == maxit: return c.T@V, e, res
        Wv = Rr/(kin+1)
        for _ in range(2): Wv = np.linalg.qr((Wv-(Wv@V.T)@V).T)[0].T
        V, HV, SV = np.vstack([V, Wv]), np.vstack([HV, H(Wv)]), np.vstack([SV, S(Wv)])
def scf(geo, X, f, kT, tol):
    pack = lambda nv, D: np.concatenate([dV**.5*nv.ravel(), 0.05*D.ravel()])
    X = lowdin(X, geo); x = pack(*density(X, f, geo)); hx, hr, err = [], [], 1e-3
    for it in range(40):
        H = hamiltonian(x[:N**3].reshape(N, N, N)/dV**.5, x[N**3:].reshape(3, 5, 5)/0.05, geo)
        X, e, res = davidson(X, H, geo.S, max(0.02*err, 0.1*tol))
        if kT:
            occ = lambda mu: 2/(1+np.exp((e-mu)/kT))
            f = occ(brentq(lambda mu: occ(mu).sum()-2, e.min()-2, e.max()+2, xtol=1e-14))
        rs = pack(*density(X, f, geo)) - x; err = np.linalg.norm(rs)
        if err < tol and res < tol:
            TS = -2*kT*(f/2*np.log(f/2)+(1-f/2)*np.log(1-f/2)).sum() if kT else 0.0
            return X, f, total(X, f, geo).sum(), TS
        new = x + 0.7*rs
        if hx:
            dx, dr = np.array(hx)-x, np.array(hr)-rs
            new += np.linalg.lstsq(dr@dr.T, -dr@rs, rcond=1e-12)[0]@(dx+0.7*dr)
        hx, hr, x = (hx+[x])[-6:], (hr+[rs])[-6:], new
    raise AssertionError('SCF not converged')
names = ['core shift', 'compensation shift', 'vbar shift', 'one-center via dD', 'moments via dD', 'overlap via dDe']
def forces(X, f, geo):
    nv, D = density(X, f, geo); Q = moments(D, geo.core)
    _, veff, W, vH, nG = smooth(nv, Q, geo)
    HX = hamiltonian(nv, D, geo)(X); eps = (X*HX).sum(1)
    assert abs(HX-eps[:, None]*geo.S(X)).max() < 1e-5
    P = (geo.p@X.T).reshape(3, 5, -1); F = np.zeros((6, 3, 3))
    for a in range(3):
        t, d = geo.t(a); base = veff*geo.core.A*12*t**5/rc**2; grad = onecenter(D[a], geo.core)[1]
        for c in range(3):
            dP = asreal(-1j*Gw[c]*geo.pc[a])@X.T
            dD = (dP*f)@P[a].T; dD = dD+dD.T; dDe = (dP*f*eps)@P[a].T; dDe = dDe+dDe.T
            F[:, a, c] = [-dV*(base*d[c]).sum(), -dot(vH, -1j*Gd[c]*geo.ph[a]*(Q[a]@g0)),
                          -dot(nG, -1j*Gd[c]*geo.ph[a]*vb0), -(grad*dD).sum(),
                          -np.einsum('L,Lij,ij', W[a], Delta, dD), (dS*dDe).sum()]
    return F, eps, D, Q

vec = lambda v: ' '.join('%+.6f' % x for x in np.ravel(v))
Nc, kT = 0.05, 0.08
core, nocore = Core(Nc), Core(0.0)
Rrel = np.array([[0, 0, 0], [2.1, 0, 0], [0.5, 2.0, 0.3]]); R0 = Rrel + [4.6, 4.8, 5.4]
u = np.array([[1, .5, -.2], [-.6, .3, .4], [.2, -.8, .1]]); u /= np.linalg.norm(u)
geo = Geo(R0, core)
X0 = asreal(sw*np.exp(-aw**2/2)*np.exp(-1j*R0@Gw)); X0 = X0/np.linalg.norm(X0[0])
fA = np.array([2.0])
XA, _, EA, _ = scf(geo, X0.sum(0)[None], fA, 0, 3e-7)
FA, epsA, DA, QA = forces(XA, fA, geo); FtA = FA.sum(0); Fu = (FA*u).sum((1, 2))
print('box %.1f bohr, grid %d^3, ecut %.1f Ha, rc %.1f bohr, vbar(0) %.1f Ha, Nc %.2f e' % (Lb, N, ecut, rc, vbar0, Nc))
print('partial-wave energies s,s,p (Ha):', vec(eref))
for a in range(3): print('atom %d position in box (bohr):' % (a+1), vec(R0[a]))
print('distances 12,13,23 (bohr): %.4f %.4f %.4f' % tuple(np.linalg.norm(R0[a]-R0[b]) for a, b in ((0, 1), (0, 2), (1, 2))))
print('dS s1s1,s1s2,s2s2,pp (bohr^3, p bohr^5): %.5e %.5e %.5e %.5e' % (dSr[0, 0], dSr[0, 1], dSr[1, 1], dSr[2, 2]))
print('lowest eigenvalue of S in projector space: %.4f' % Smin)
print('unit direction u:', ' '.join('%+.4f' % x for x in u.ravel()))
parts = total(XA, fA, geo)
print('closed shell E, Esmooth, sum dE (Ha):', vec([EA, parts[0], parts[1]]))
print('eigenvalue (Ha): %.6f' % epsA[0])
print('atom 1 D s1s1,s1s2,s2s2 (1/bohr^3):', vec([DA[0, 0, 0], DA[0, 0, 1], DA[0, 1, 1]]))
print('atom 1 Q00/Y00 (e): %.6f, Q1x,y,z (e bohr): %s' % (QA[0, 0]/Y00, vec(QA[0, 1:4])))
for k in range(6): print('atom 1 %s (Ha/bohr): %s' % (names[k], vec(FA[k, 0])))
for a in range(3): print('PAW force atom %d (Ha/bohr):' % (a+1), vec(FtA[a]))
conv = constants.value('Hartree energy in eV')/(constants.value('Bohr radius')*1e10)
print('PAW force atom 1 (eV/Angstrom):', vec(FtA[0]*conv))

# one-center gradient against finite difference in D
rng = np.random.default_rng(1); dD = rng.normal(size=(5, 5)); dD = (dD+dD.T)/2; h = 1e-4
fd = (onecenter(DA[0]+h*dD, core)[0]-onecenter(DA[0]-h*dD, core)[0])/(2*h)
an = (onecenter(DA[0], core)[1]*dD).sum(); assert abs(fd-an) < 1e-7
print('ddE/dD along random D (Ha bohr^3): formula %.8f, FD %.8f' % (an, fd))
# term-by-term differences at fixed psi
h = 2e-4; gp, gm = Geo(R0+h*u, core), Geo(R0-h*u, core)
frozen = -(total(XA, fA, gp, QA)-total(XA, fA, gm, QA))/(2*h)
free = -(total(XA, fA, gp)-total(XA, fA, gm))/(2*h)
for lab, an, fd in (('rigid shifts', Fu[:3].sum(), frozen[0]), ('one-center', Fu[3], free[1]),
                    ('moments', Fu[4], free[0]-frozen[0])):
    print('%s along u (Ha/bohr): formula %.7f, fixed-psi FD %.7f' % (lab, an, fd)); assert abs(an-fd) < 2e-6
print('overlap term along u (Ha/bohr): %.7f' % Fu[5])
# self-consistent difference, closed shell
hs = 0.004; gp, gm = Geo(R0+hs*u, core), Geo(R0-hs*u, core)
fd = -(scf(gp, XA, fA, 0, 1e-5)[2]-scf(gm, XA, fA, 0, 1e-5)[2])/(2*hs)
print('total along u (Ha/bohr): formula %.7f, SCF FD %.7f' % (Fu.sum(), fd)); assert abs(fd-Fu.sum()) < 2e-5
# multipole cancellation and external potentials at fixed D
pts = (xr[None, :, None]*ua[:, None, :]).reshape(3, -1)
def ext(v, R, Q):
    drho = ((DA[0]@Bae)*Bae).sum(0) - ((DA[0]@Bps)*Bps).sum(0) - core.q \
        - sum(Q[L]*np.outer(g[lL[L]](xr), Ya[L]).ravel() for L in range(9))
    return wq@(drho*v(pts+R[:, None])) - Z*v(R[:, None])[0]
vpt = lambda x: 1/np.sqrt(((x-R0[1][:, None])**2).sum(0))
Qn = np.zeros(9); Qn[0] = core.Q0
c1, c2 = ext(vpt, R0[0], QA[0]), ext(vpt, R0[0], Qn)
print('coupling of drho to outside charge (Ha): full Q %.1e, D part omitted %.3e' % (c1, c2))
assert abs(c1) < 1e-7 and abs(c2) > 1e-4
ex = np.array([1e-3, 0, 0]); dR = lambda v: -(ext(v, R0[0]+ex, QA[0])-ext(v, R0[0]-ex, QA[0]))/2e-3
vq = lambda x: 0.05*(x**2).sum(0); vcos = lambda x: 0.1*np.cos(x[0])
print('v=0.05 r^2: one-center energy %.5e Ha, explicit Fx %.1e Ha/bohr' % (ext(vq, R0[0], QA[0]), dR(vq)))
assert abs(ext(vq, R0[0], QA[0])) > 1e-4 and abs(dR(vq)) < 1e-8
an = ext(lambda x: 0.1*np.sin(x[0]), R0[0], QA[0])
print('v=0.1 cos x: explicit Fx (Ha/bohr) formula %.6e, FD %.6e' % (an, dR(vcos)))
assert abs(an) > 1e-3 and abs(an-dR(vcos)) < 1e-8
# independence of the smooth core; tolerance covers incomplete partial waves and grid aliasing
gn = Geo(R0, nocore); XN, _, EN, _ = scf(gn, XA, fA, 0, 3e-7); FN = forces(XN, fA, gn)[0]
dF = abs(FN.sum(0)-FtA).max()
print('Nc=0: E %.6f Ha, max force change %.2e, max core term %.2e Ha/bohr' % (EN, dF, abs(FA[0]).max()))
print('Nc=0 atom 1 one-center via dD (Ha/bohr):', vec(FN[3, 0]))
assert dF < 1e-3 and abs(EN-EA) < 2e-3 and abs(FA[0]).max() > 2*dF
print('Nc=0 sum of forces (Ha/bohr):', vec(FN.sum((0, 1)))); assert abs(FN.sum((0, 1))).max() < 5e-4
# three-band Fermi ensemble
XB, fB, EB, TS = scf(geo, X0, np.full(3, 2/3), kT, 3e-7)
FB, epsB, _, _ = forces(XB, fB, geo); FtB = FB.sum(0)
print('kT %.2f Ha: eps (Ha) %s' % (kT, vec(epsB)))
print('occupations %s, E %.6f Ha, TS %.6f Ha' % (vec(fB), EB, TS))
Xt, Y, h = XB+0.2*X0, X0[[1, 2, 0]], 1e-4
an = 2*fB@(Y*hamiltonian(*density(Xt, fB, geo), geo)(Xt)).sum(1)
fd = (total(Xt+h*Y, fB, geo)-total(Xt-h*Y, fB, geo)).sum()/(2*h)
print('dE along trial orbitals (Ha): 2 f <Y|H|psi> %.7f, FD %.7f' % (an, fd)); assert abs(an-fd) < 1e-6
rot = lambda t: np.array([[np.cos(t), np.sin(t), 0], [-np.sin(t), np.cos(t), 0], [0, 0, 1]])@XB
for t in (0.0, 0.2):
    Xr = rot(t); an = 2*(fB[0]-fB[1])*Xr[1]@hamiltonian(*density(Xr, fB, geo), geo)(Xr)[0]
    fd = (total(rot(t+h), fB, geo)-total(rot(t-h), fB, geo)).sum()/(2*h)
    print('rotation angle %.1f: dE/dtheta (Ha) formula %.7f, FD %.7f' % (t, an, fd))
    assert abs(an-fd) < 1e-6 and (abs(fd) < 1e-5 if t == 0 else abs(fd) > 1e-2)
FL = np.zeros(9); h = 2e-4
for k in range(9):
    e9 = np.eye(9)[k].reshape(3, 3); a, b = Geo(R0+h*e9, core), Geo(R0-h*e9, core)
    FL[k] = -(total(lowdin(XB, a), fB, a)-total(lowdin(XB, b), fB, b)).sum()/(2*h)
print('ensemble force atom 1 (Ha/bohr):', vec(FtB[0]))
print('max deviation from re-orthonormalized FD, 9 components: %.1e Ha/bohr' % abs(FL-FtB.ravel()).max())
print('max |one-center|, |moments|, |overlap| (Ha/bohr):', vec([abs(FB[k]).max() for k in (3, 4, 5)]))
assert abs(FL-FtB.ravel()).max() < 1e-5 and min(abs(FB[k]).max() for k in (3, 4, 5)) > 2e-4
sp, sm = scf(gp, XB, fB, kT, 1e-5), scf(gm, XB, fB, kT, 1e-5)
fE = -(sp[2]-sm[2])/(2*hs); fF = fE + (sp[3]-sm[3])/(2*hs); an = (FtB*u).sum()
print('ensemble along u (Ha/bohr): formula %.7f, FD of E-TS %.7f, FD of E %.7f' % (an, fF, fE))
assert abs(an-fF) < 2e-5 and abs(an-fE) > 5e-4
# all-electron reference; tolerances cover both basis sets, the box and the partial-wave set
pyscf_scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom=[('H', tuple(x)) for x in Rrel], unit='Bohr', charge=1, basis='cc-pvtz', verbose=0)
mf = dft.RKS(mol); mf.xc = XC; mf.chkfile = None; Eae = mf.kernel()
gr = mf.nuc_grad_method(); gr.grid_response = True; Fae = -gr.kernel()
print('all-electron LDA/cc-pVTZ E %.6f Ha, PAW minus AE %.2e Ha' % (Eae, EA-Eae))
for a in range(3): print('AE force atom %d (Ha/bohr):' % (a+1), vec(Fae[a]))
print('max |F_PAW - F_AE| (Ha/bohr): %.2e' % abs(FtA-Fae).max())
assert mf.converged and abs(EA-Eae) < 1e-2 and abs(FtA-Fae).max() < 3e-3
print('all good')
```

Printed output:

```
box 11.0 bohr, grid 40^3, ecut 16.0 Ha, rc 1.0 bohr, vbar(0) 1.5 Ha, Nc 0.05 e
partial-wave energies s,s,p (Ha): -0.500000 +0.500000 -0.500000
atom 1 position in box (bohr): +4.600000 +4.800000 +5.400000
atom 2 position in box (bohr): +6.700000 +4.800000 +5.400000
atom 3 position in box (bohr): +5.100000 +6.800000 +5.700000
distances 12,13,23 (bohr): 2.1000 2.0833 2.5788
dS s1s1,s1s2,s2s2,pp (bohr^3, p bohr^5): 3.25688e-03 3.26791e-03 3.26566e-03 3.00105e-04
lowest eigenvalue of S in projector space: 0.9887
unit direction u: +0.6214 +0.3107 -0.1243 -0.3728 +0.1864 +0.2485 +0.1243 -0.4971 +0.0621
closed shell E, Esmooth, sum dE (Ha): -1.266115 +1.950192 -3.216307
eigenvalue (Ha): -0.819109
atom 1 D s1s1,s1s2,s2s2 (1/bohr^3): +6.518202 -1.604005 +0.394715
atom 1 Q00/Y00 (e): -1.037937, Q1x,y,z (e bohr): +0.000106 +0.000083 +0.000012
atom 1 core shift (Ha/bohr): +0.003789 +0.002992 +0.000462
atom 1 compensation shift (Ha/bohr): -0.010468 -0.009054 -0.001364
atom 1 vbar shift (Ha/bohr): -0.050737 -0.039863 -0.005967
atom 1 one-center via dD (Ha/bohr): +0.088269 +0.069329 +0.010373
atom 1 moments via dD (Ha/bohr): +0.008117 +0.006405 +0.000952
atom 1 overlap via dDe (Ha/bohr): -0.004877 -0.003849 -0.000572
PAW force atom 1 (Ha/bohr): +0.034093 +0.025961 +0.003884
PAW force atom 2 (Ha/bohr): -0.050965 +0.029180 +0.004343
PAW force atom 3 (Ha/bohr): +0.016880 -0.055140 -0.008213
PAW force atom 1 (eV/Angstrom): +1.753118 +1.334955 +0.199719
ddE/dD along random D (Ha bohr^3): formula 0.01456080, FD 0.01456080
rigid shifts along u (Ha/bohr): formula -0.0828250, fixed-psi FD -0.0828250
one-center along u (Ha/bohr): formula 0.1599376, fixed-psi FD 0.1599376
moments along u (Ha/bohr): formula 0.0149681, fixed-psi FD 0.0149681
overlap term along u (Ha/bohr): -0.0087967
total along u (Ha/bohr): formula 0.0832841, SCF FD 0.0832834
coupling of drho to outside charge (Ha): full Q -1.7e-09, D part omitted 5.793e-03
v=0.05 r^2: one-center energy 1.37970e-02 Ha, explicit Fx 6.7e-13 Ha/bohr
v=0.1 cos x: explicit Fx (Ha/bohr) formula 4.482362e-03, FD 4.482361e-03
Nc=0: E -1.266136 Ha, max force change 1.13e-05, max core term 3.79e-03 Ha/bohr
Nc=0 atom 1 one-center via dD (Ha/bohr): +0.091521 +0.071886 +0.010755
Nc=0 sum of forces (Ha/bohr): +0.000000 -0.000000 -0.000000
kT 0.08 Ha: eps (Ha) -0.834825 -0.473492 -0.380843
occupations +1.781736 +0.163767 +0.054497, E -1.182713 Ha, TS 0.120494 Ha
dE along trial orbitals (Ha): 2 f <Y|H|psi> 2.3682415, FD 2.3682415
rotation angle 0.0: dE/dtheta (Ha) formula 0.0000000, FD 0.0000000
rotation angle 0.2: dE/dtheta (Ha) formula 0.3730565, FD 0.3730565
ensemble force atom 1 (Ha/bohr): +0.013048 +0.009992 +0.001478
max deviation from re-orthonormalized FD, 9 components: 4.2e-09 Ha/bohr
max |one-center|, |moments|, |overlap| (Ha/bohr): +0.079111 +0.007574 +0.004550
ensemble along u (Ha/bohr): formula 0.0306949, FD of E-TS 0.0306943, FD of E 0.1474555
all-electron LDA/cc-pVTZ E -1.266055 Ha, PAW minus AE -6.09e-05 Ha
AE force atom 1 (Ha/bohr): +0.034695 +0.026375 +0.003956
AE force atom 2 (Ha/bohr): -0.051689 +0.029483 +0.004422
AE force atom 3 (Ha/bohr): +0.016994 -0.055858 -0.008378
max |F_PAW - F_AE| (Ha/bohr): 7.25e-04
all good
```
